# Directional emissivity of a semitransparent slab with incoherent internal reflections: test program

```python
"""
Result under test: an isothermal plane slab with incoherent internal
reflections has, for each polarization, directional emissivity
    eps = (1-R)(1-t)/(1-R t).
R: power reflectance of either interface; t = exp(-tau): transmittance of
one internal pass; tau = alpha d/cos(theta_in); alpha: power absorption
coefficient; d: thickness; n: real refractive index; theta: outside angle.
The formula is compared with bounce sums, depth-resolved emission and
electromagnetic waves. The example uses rough typical values for a
sapphire infrared window, treated as isotropic and with n independent of
wavenumber.
"""
import numpy as np
from scipy.constants import h, c, k as k_B, sigma


def emissivity(R, t):
    return (1 - R) * (1 - t) / (1 - R * t)


def inside_cosine(n, theta):
    return np.sqrt(1 - (np.sin(theta) / n) ** 2)


def fresnel(n1, n2, theta1):
    """Power reflectances (s, p) for a ray in medium 1 meeting medium 2."""
    c1 = np.cos(theta1)
    c2 = np.sqrt(1 - (n1 * np.sin(theta1) / n2) ** 2)
    rs = (n1 * c1 - n2 * c2) / (n1 * c1 + n2 * c2)
    rp = (n2 * c1 - n1 * c2) / (n2 * c1 + n1 * c2)
    return rs ** 2, rp ** 2


def follow_external_beam(R, t, passes=600):
    """Absorbed, reflected, transmitted power of a unit external beam."""
    power, absorbed = 1 - R, 0.0
    leaving = [R, 0.0]
    for j in range(passes):
        absorbed = absorbed + power * (1 - t)
        power = power * t
        side = 1 if j % 2 == 0 else 0
        leaving[side] = leaving[side] + power * (1 - R)
        power = power * R
    return absorbed, leaving[0], leaving[1]


def emission_from_depths(R, tau, source=lambda u: 1.0 + 0 * u):
    """Emission through one face; u is the fractional depth below it.
    source is the local Planck radiance relative to a reference."""
    x, w = np.polynomial.legendre.leggauss(40)
    u, w = (x + 1) / 2, w / 2
    escaped = np.zeros_like(u)
    for starts_toward_exit in (True, False):
        path = u if starts_toward_exit else 1 - u
        power = np.exp(-tau * path)
        at_exit = starts_toward_exit
        for _ in range(600):
            if at_exit:
                escaped += power * (1 - R)
            power = power * R * np.exp(-tau)
            at_exit = not at_exit
    return np.sum(w * tau * source(u) * escaped)


def wave_absorptance(nu, n, alpha, d, theta, pol):
    """Maxwell boundary problem; nu and alpha in 1/cm, d in cm."""
    N = n + 1j * alpha / (4 * np.pi * nu)
    ci = np.sqrt(1 - (np.sin(theta) / N) ** 2)
    delta = 2 * np.pi * nu * N * d * ci
    if pol == "s":
        eta, eta0 = N * ci, np.cos(theta)
    else:
        eta, eta0 = N / ci, 1 / np.cos(theta)
    E = np.cos(delta) - 1j * eta0 * np.sin(delta) / eta
    H = eta0 * np.cos(delta) - 1j * eta * np.sin(delta)
    r = (eta0 * E - H) / (eta0 * E + H)
    tr = 2 * eta0 / (eta0 * E + H)
    return 1 - abs(r) ** 2 - abs(tr) ** 2


def fringe_period(n, d, theta):
    return 1 / (2 * n * d * inside_cosine(n, theta))


def fringe_mean(nu0, n, alpha, d, theta, pol):
    nu = nu0 + fringe_period(n, d, theta) * np.arange(1000) / 1000
    return np.mean(wave_absorptance(nu, n, alpha, d, theta, pol))


def planck(wavelength, T):
    """Spectral radiance in W m^-2 sr^-1 um^-1; wavelength in m."""
    x = h * c / (wavelength * k_B * T)
    return 2e-6 * h * c ** 2 / wavelength ** 5 / np.expm1(x)


# ---- Bounce sums, direct emission and energy balance ----
for R in (0.0, 0.06, 0.36, 0.9):
    for t in (0.02, 0.5, 0.95):
        A, Rs, Ts = follow_external_beam(R, t)
        emitted = emission_from_depths(R, -np.log(t))
        assert abs(A - emissivity(R, t)) < 1e-11
        assert abs(emitted - emissivity(R, t)) < 1e-10
        assert abs(emitted + Rs + Ts - 1) < 1e-10
        loop = 1 - R ** 2 * t ** 2
        assert abs(Ts - (1 - R) ** 2 * t / loop) < 1e-11
        assert abs(Rs - R - R * (1 - R) ** 2 * t ** 2 / loop) < 1e-11

# ---- Refraction: beam-spread rule and equal two-sided reflectance ----
for n in (1.62, 4.0):
    for theta in np.radians([20, 50, 80]):
        step = 1e-5
        inner = np.arcsin(np.sin(theta) / n)
        d_inner = (np.arcsin(np.sin(theta + step) / n)
                   - np.arcsin(np.sin(theta - step) / n)) / (2 * step)
        spread = (np.cos(inner) * np.sin(inner) * d_inner
                  / (np.cos(theta) * np.sin(theta)))
        assert abs(n ** 2 * spread - 1) < 1e-7
        assert np.allclose(fresnel(1, n, theta), fresnel(n, 1, inner),
                           atol=1e-12)

# ---- Limits and slopes, taken from bounce sums ----
R, t, tau, step = 0.3, 0.6, 0.01, 1e-5
thin = follow_external_beam(R, np.exp(-tau))[0]
assert abs(thin - tau + tau ** 2 * (1 + R) / (2 * (1 - R))) < 2 * tau ** 3
assert abs(follow_external_beam(R, 1e-12)[0] - (1 - R)) < 1e-10
slope_R = (follow_external_beam(R + step, t)[0]
           - follow_external_beam(R - step, t)[0]) / (2 * step)
slope_t = (follow_external_beam(R, t + step)[0]
           - follow_external_beam(R, t - step)[0]) / (2 * step)
assert abs(slope_R + (1 - t) ** 2 / (1 - R * t) ** 2) < 1e-7
assert abs(slope_t + (1 - R) ** 2 / (1 - R * t) ** 2) < 1e-7
phase = 2 * np.pi * np.arange(1000) / 1000
for q in (0.05, 0.5, 0.8):
    mean = np.mean(1 / abs(1 - q * np.exp(1j * phase)) ** 2)
    assert abs(mean * (1 - q ** 2) - 1) < 1e-10

# ---- Example inputs: rough typical values for a sapphire window ----
n, alpha, d_mm, lam_um, T, T_env = 1.62, 1.4, 2.0, 5.0, 500.0, 300.0
d, lam, nu0 = d_mm / 10, lam_um * 1e-6, 1e4 / lam_um
k_index = alpha / (4 * np.pi * nu0)

# ---- Waves averaged over one fringe; tolerance allows for finite k ----
worst_wave = 0.0
for index in (n, 4.0):
    for theta in np.radians([0, 30, 60, 80]):
        t = np.exp(-alpha * d / inside_cosine(index, theta))
        for pol, R in zip("sp", fresnel(1, index, theta)):
            wave = fringe_mean(nu0, index, alpha, d, theta, pol)
            error = abs(wave / emissivity(R, t) - 1)
            assert error < 5e-4
            if index == n:
                worst_wave = max(worst_wave, error)

print("INPUTS (material values rough)")
print(f"refractive index n = {n:.2f}")
print(f"absorption coefficient at 500 K = {alpha:.2f} cm^-1")
print(f"thickness = {d_mm:.1f} mm; wavelength = {lam_um:.1f} um")
print(f"slab T = {T:.0f} K; surroundings T = {T_env:.0f} K")
print(f"extinction index k = {k_index:.2e}")

# ---- Angular results ----
brewster = np.arctan(n)
print("ANGULAR RESULTS (angle in deg, others dimensionless)")
print("angle   R_s    R_p    t      eps_s  eps_p  mean   from mean R")
for theta in [0.0, np.radians(30), brewster, np.radians(60),
              np.radians(80)]:
    Rs, Rp = fresnel(1, n, theta)
    t = np.exp(-alpha * d / inside_cosine(n, theta))
    es, ep = emissivity(Rs, t), emissivity(Rp, t)
    mean = (es + ep) / 2
    from_mean_R = emissivity((Rs + Rp) / 2, t)
    assert from_mean_R >= mean - 1e-14
    if theta == brewster:
        wave_p = fringe_mean(nu0, n, alpha, d, theta, "p")
        assert abs(wave_p / (1 - t) - 1) < 5e-4
    print(f"{np.degrees(theta):5.1f}  {Rs:.4f} {Rp:.4f} {t:.4f} "
          f"{es:.4f} {ep:.4f} {mean:.4f} {from_mean_R:.4f}")

# ---- Normal view and hemispherical mean ----
R0, t0 = fresnel(1, n, 0.0)[0], np.exp(-alpha * d)
e0 = emissivity(R0, t0)
_, slab_R, slab_T = follow_external_beam(R0, t0)
x, w = np.polynomial.legendre.leggauss(200)
angles, weights = (x + 1) * np.pi / 4, w * np.pi / 4
t_ang = np.exp(-alpha * d / inside_cosine(n, angles))
mean_ang = sum(emissivity(R, t_ang) for R in fresnel(1, n, angles)) / 2
hemi = np.sum(weights * 2 * np.sin(angles) * np.cos(angles) * mean_ang)
grid = np.arcsin(np.sqrt((np.arange(4000) + 0.5) / 4000))
t_grid = np.exp(-alpha * d / inside_cosine(n, grid))
hemi_bounce = np.mean([follow_external_beam(R, t_grid)[0]
                       for R in fresnel(1, n, grid)])
assert abs(hemi - hemi_bounce) < 1e-4
B = planck(lam, T)
print("NORMAL VIEW")
print(f"optical thickness tau = {alpha * d:.4f}")
print(f"slab reflectance = {slab_R:.4f}")
print(f"slab transmittance = {slab_T:.4f}")
print(f"emissivity = {e0:.4f}")
print(f"without internal reflections = {(1 - R0) * (1 - t0):.4f}")
print(f"error of that = {100 * ((1-R0)*(1-t0)/e0 - 1):.2f} %")
print(f"opaque limit 1-R = {1 - R0:.4f}")
second = alpha * d - (alpha * d) ** 2 * (1 + R0) / (2 * (1 - R0))
print(f"thin-slab series to tau^2 = {second:.4f}")
print(f"spectral hemispherical emissivity = {hemi:.4f}")
print(f"blackbody radiance = {B:.2f} W m^-2 sr^-1 um^-1")
print(f"slab radiance = {e0 * B:.2f} W m^-2 sr^-1 um^-1")

# ---- Coherent fringes and finite detection band ----
period = fringe_period(n, d, 0.0)
fringe = wave_absorptance(nu0 + period * np.arange(4000) / 4000,
                          n, alpha, d, 0.0, "s")
q = R0 * t0
high = (1 - R0) * (1 - t0) * (1 + q) / (1 - q) ** 2
low = (1 - R0) * (1 - t0) / (1 + q)
assert abs(fringe.max() / high - 1) < 1e-3
assert abs(fringe.min() / low - 1) < 1e-3
band = 10.0
offset = band * ((np.arange(4000) + 0.5) / 4000 - 0.5)
residual = max(abs(np.mean(wave_absorptance(
    nu0 + period * j / 40 + offset, n, alpha, d, 0.0, "s")) / e0 - 1)
    for j in range(40))
assert residual < 0.2 * (high / e0 - 1)
print("NEGLECTED EFFECTS (normal view unless stated)")
print(f"fringe period for constant n = {period:.3f} cm^-1")
print(f"coherent emissivity: min {fringe.min():.4f}, "
      f"max {fringe.max():.4f}")
print(f"detection band = {band:.0f} cm^-1")
print(f"largest fringe residue in band = {100 * residual:.2f} %")
print(f"finite-k error, largest of 4 angles = {100*worst_wave:.1e} %")

# ---- Temperature dependence: creation of three equal phonons ----
def three_phonon_factor(temperature):
    x = h * c * 100 * nu0 / 3 / (k_B * temperature)
    level = np.arange(300)
    population = np.exp(-x * level)
    population /= population.sum()
    occupation = np.sum(level * population)
    assert abs(occupation * np.expm1(x) - 1) < 1e-10
    return (1 + occupation) ** 3 - occupation ** 3


ratio = three_phonon_factor(T) / three_phonon_factor(T_env)
e_cold = emissivity(R0, np.exp(-alpha * d / ratio))
print(f"three-phonon alpha(500 K)/alpha(300 K) = {ratio:.3f}")
print(f"emissivity with 300 K alpha = {e_cold:.4f}")
print(f"error from using 300 K alpha = {100*(e_cold/e0 - 1):.1f} %")
e_more = emissivity(R0, np.exp(-1.1 * alpha * d))
print(f"change for alpha +10 % = {100 * (e_more / e0 - 1):.2f} %")

# ---- Birefringence: order of magnitude from an equal index shift ----
# This is for an optic axis normal to the faces; other cuts can mix s and p.
theta60, dn = np.radians(60), 0.01


def p_emissivity(index):
    t = np.exp(-alpha * d / inside_cosine(index, theta60))
    return emissivity(fresnel(1, index, theta60)[1], t)


biref = p_emissivity(n - dn) / p_emissivity(n) - 1
print(f"rough birefringence = {dn:.2f}")
print(f"eps_p change at 60 deg, n lowered by this = {100 * biref:.3f} %")

# ---- Absorption edge inside the detection band ----
edge = 200.0
e_band = np.mean(emissivity(R0, np.exp(-alpha * d
                                     * np.exp(-offset / edge))))
print(f"rough 1/e width of absorption edge = {edge:.0f} cm^-1")
print(f"effect of edge within band = {100 * (e_band/e0 - 1):.3f} %")

# ---- Temperature drop if all heat lost at the exit face crosses slab ----
conductivity, h_conv = 20.0, 10.0
flux = h_conv * (T - T_env) + sigma * (T ** 4 - T_env ** 4)
drop = flux * d_mm * 1e-3 / conductivity
warm = emission_from_depths(
    R0, alpha * d, lambda u: planck(lam, T + drop * u) / B)
assert warm > e0
print(f"rough thermal conductivity = {conductivity:.0f} W m^-1 K^-1")
print(f"rough convection coefficient = {h_conv:.0f} W m^-2 K^-1")
print(f"heat flux, black-face estimate = {flux:.0f} W m^-2")
print(f"temperature drop through slab = {drop:.2f} K")
print(f"its effect on radiance = {100 * (warm / e0 - 1):.2f} %")

# ---- Surroundings and sideways displacement ----
background = (1 - e0) * planck(lam, T_env) / (e0 * B)
inner60 = np.arcsin(np.sin(theta60) / n)
walk = 2 * d_mm * np.tan(inner60)
Rs60 = fresnel(1, n, theta60)[0]
t60 = np.exp(-alpha * d / np.cos(inner60))
direct = (1 - Rs60) * (1 - t60)
reflected_share = 1 - direct / emission_from_depths(
    Rs60, alpha * d / np.cos(inner60))
assert abs(reflected_share - Rs60 * t60) < 1e-10
print(f"surroundings/slab emission signal = {100*background:.2f} %")
print(f"round-trip side shift at 60 deg = {walk:.2f} mm")
print(f"s emission after reflection, 60 deg = {100*reflected_share:.2f} %")
print("tests ok")
```

Printed output:

```
INPUTS (material values rough)
refractive index n = 1.62
absorption coefficient at 500 K = 1.40 cm^-1
thickness = 2.0 mm; wavelength = 5.0 um
slab T = 500 K; surroundings T = 300 K
extinction index k = 5.57e-05
ANGULAR RESULTS (angle in deg, others dimensionless)
angle   R_s    R_p    t      eps_s  eps_p  mean   from mean R
  0.0  0.0560 0.0560 0.7558 0.2407 0.2407 0.2407 0.2407
 30.0  0.0786 0.0368 0.7450 0.2496 0.2525 0.2511 0.2511
 58.3  0.2009 0.0000 0.7196 0.2619 0.2804 0.2712 0.2719
 60.0  0.2162 0.0005 0.7180 0.2617 0.2820 0.2718 0.2727
 80.0  0.5808 0.2273 0.7028 0.2105 0.2733 0.2419 0.2473
NORMAL VIEW
optical thickness tau = 0.2800
slab reflectance = 0.0846
slab transmittance = 0.6747
emissivity = 0.2407
without internal reflections = 0.2305
error of that = -4.23 %
opaque limit 1-R = 0.9440
thin-slab series to tau^2 = 0.2361
spectral hemispherical emissivity = 0.2575
blackbody radiance = 121.07 W m^-2 sr^-1 um^-1
slab radiance = 29.15 W m^-2 sr^-1 um^-1
NEGLECTED EFFECTS (normal view unless stated)
fringe period for constant n = 1.543 cm^-1
coherent emissivity: min 0.2212, max 0.2620
detection band = 10 cm^-1
largest fringe residue in band = 0.42 %
finite-k error, largest of 4 angles = 1.1e-06 %
three-phonon alpha(500 K)/alpha(300 K) = 1.416
emissivity with 300 K alpha = 0.1775
error from using 300 K alpha = -26.3 %
change for alpha +10 % = 8.41 %
rough birefringence = 0.01
eps_p change at 60 deg, n lowered by this = 0.209 %
rough 1/e width of absorption edge = 200 cm^-1
effect of edge within band = 0.006 %
rough thermal conductivity = 20 W m^-1 K^-1
rough convection coefficient = 10 W m^-2 K^-1
heat flux, black-face estimate = 5085 W m^-2
temperature drop through slab = 0.51 K
its effect on radiance = 0.28 %
surroundings/slab emission signal = 6.78 %
round-trip side shift at 60 deg = 2.53 mm
s emission after reflection, 60 deg = 15.52 %
tests ok
```
